# Charge Sloshing in a Periodic Stack of Metallic Sheets: a program that tests the result

```python
"""Charge sloshing in a periodic stack of thin metallic sheets.

Result under test (Hartree atomic units):
  V(q,kz) = (2 pi/q) sinh(q d)/(cosh(q d) - cos(kz d))
  eps     = 1 + V/pi            for 0 < q <= 2 kF
  one sheet per period, q = 2 pi/L, kz = 0:
  eps - 1 = (L/pi) coth(pi d/L), linear in L for L << pi d,
            quadratic in L for L >> pi d.
Symbols: d sheet spacing, L lateral cell side, q in-plane wavenumber,
kz wavenumber along the stack, kF Fermi wavenumber of a sheet,
eps factor in the error multiplier 1 - alpha*eps of simple mixing.
The electrons are a spin-degenerate 2D gas at zero temperature; only the
Hartree interaction is kept and there is no tunnelling between sheets.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar

PI = np.pi
KF = 1.0             # bohr^-1
D = 10.0             # bohr
MU = KF**2 / 2       # hartree
DK = 0.005           # largest k spacing in the sheet calculation, bohr^-1
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10


def stack_factor(q, kz):
    return np.sinh(q * D) / (np.cosh(q * D) - np.cos(kz * D))


def layer_sum(q, kz):
    """Direct sum over sheets of the decaying interaction."""
    reach = int(np.ceil(40 / (q * D)))
    n = np.arange(-reach, reach + 1)
    return np.sum(np.exp(-q * D * np.abs(n)) * np.cos(kz * D * n))


def reciprocal_coulomb(q, kz=0.0):
    """Three-dimensional Coulomb sum over wavenumbers along the stack."""
    cut = 3000
    g = 2 * PI * np.arange(-cut, cut + 1) / D
    tail = 2 * (D / (2 * PI))**2 / (cut + 0.5)
    return 4 * PI / D * (np.sum(1 / (q**2 + (kz + g)**2)) + tail)


def lateral_excess(L):
    """Predicted eps - 1 of the longest lateral wave at kz = 0."""
    return L / PI / np.tanh(PI * D / L)


def sheet_density(L, v_cos):
    """Cosine amplitudes of the density in potential sum v_h cos(h q x).

    Motion along x is diagonalized; free motion along y is integrated.
    The first returned entry is the mean density.
    """
    q = 2 * PI / L
    nk = 2 * int(np.ceil(q / (2 * DK)))
    top = int(np.ceil(KF / q)) + 5
    m = np.arange(-top, top + 1)
    k = ((np.arange(nk) + 0.5) / nk - 0.5) * q
    k = k[k > 0]     # mirror symmetry supplies the other half
    size = len(m)
    ham = np.zeros((len(k), size, size))
    diag = np.arange(size)
    ham[:, diag, diag] = 0.5 * (k[:, None] + m * q)**2
    for h, v in enumerate(v_cos, start=1):
        ham += v / 2 * (np.eye(size, k=h) + np.eye(size, k=-h))
    energy, c = np.linalg.eigh(ham)
    weight = 2 / PI * np.sqrt(np.clip(2 * (MU - energy), 0, None))
    rho = ((c * weight[:, None, :]) @ c.transpose(0, 2, 1)).mean(0) / L
    return np.array([np.trace(rho)] +
                    [2 * np.trace(rho, offset=h)
                     for h in range(1, len(v_cos) + 1)])


def run_scf(L, alpha, steps):
    """Simple density mixing; returns first-harmonic error history."""
    q = 2 * PI / L
    kernel = np.array([reciprocal_coulomb(h * q) for h in (1, 2, 3)])
    density = np.array([1e-9, 0.0, 0.0])
    history = [density[0]]
    for _ in range(steps):
        output = sheet_density(L, kernel * density)[1:]
        density = density + alpha * (output - density)
        history.append(density[0])
    return np.array(history)


# Coulomb transform in the plane, by quadrature of its definition
q0, z0 = 0.3, 2.0
hankel = mp.quadosc(
    lambda r: 2 * mp.pi * r * mp.besselj(0, q0 * r) / mp.sqrt(r**2 + z0**2),
    [0, mp.inf], zeros=lambda n: mp.pi * (n - 0.25) / q0)
plane_formula = 2 * PI / q0 * np.exp(-q0 * z0)
assert abs(float(hankel) / plane_formula - 1) < 1e-6

# Stack factor against direct and reciprocal sums
for q in (0.02, 0.1, 0.5):
    for kz in (0.0, 0.07, 0.2, PI / D):
        closed = stack_factor(q, kz)
        assert abs(layer_sum(q, kz) / closed - 1) < 1e-9
        assert abs(reciprocal_coulomb(q, kz) / (2 * PI / q * closed) - 1) < 1e-6

# Sheet response from diagonalization, below and above 2 kF
mean_density = sheet_density(20.0, [0.0])[0]
assert abs(mean_density / (KF**2 / (2 * PI)) - 1) < 2e-3
responses = {}
for L in (2.5, 5.0, 40.0):
    q = 2 * PI / L
    responses[L] = -sheet_density(L, [1e-6])[1] / 1e-6
    reduction = 1.0
    if q > 2 * KF:
        reduction = 1 - np.sqrt(1 - (2 * KF / q)**2)
    assert abs(responses[L] * PI / reduction - 1) < 5e-3

# One mixing step on a tiny density error against the predicted eps
ALPHA = 0.002
sizes = [5.0, 10.0, 20.0, 40.0, 80.0, 160.0, 320.0]
rows = []
for L in sizes:
    first = run_scf(L, ALPHA, 1)
    measured = (1 - first[1] / first[0]) / ALPHA - 1
    predicted = lateral_excess(L)
    assert abs(measured / predicted - 1) < 5e-3
    x = 2 * PI * D / L
    exponent = 1 + x / np.sinh(x)
    step = 1e-4
    up, down = [layer_sum(2 * PI / s, 0.0) * s
                for s in (L * np.exp(step), L * np.exp(-step))]
    assert abs(np.log(up / down) / (2 * step) - exponent) < 1e-5
    kappa = 1 + predicted
    contraction = (kappa - 1) / (kappa + 1)
    best = minimize_scalar(lambda a: max(abs(1 - a), abs(1 - a * kappa)),
                           bounds=(0, 2), method="bounded",
                           options={"xatol": 1e-12, "maxiter": 500})
    assert abs(best.fun - contraction) < 1e-5
    iterations = np.log(1e6) / -np.log(contraction)
    rows.append((L, x, predicted, measured, exponent, iterations))
small_ratio = rows[1][3] / rows[0][3]
large_ratio = rows[-1][3] / rows[-2][3]
assert abs(small_ratio - 2) < 0.03 and abs(large_ratio - 4) < 0.15

# Large-cell expansion against the direct sum over sheets
L_far = 2000.0
far_direct = L_far / PI * layer_sum(2 * PI / L_far, 0.0)
assert abs(far_direct - L_far**2 / (PI**2 * D) - D / 3) < 1e-2

# The same alpha converges in one cell and diverges in the next
STEPS = 20
histories = {L: run_scf(L, ALPHA, STEPS) for L in (160.0, 320.0)}
gain = {L: abs(h[-1] / h[0]) for L, h in histories.items()}
assert gain[160.0] < 1e-3 and gain[320.0] > 2
assert ALPHA < 2 / (1 + lateral_excess(160.0))
assert ALPHA > 2 / (1 + lateral_excess(320.0))

# Place where the growth exponent is halfway between one and two
x_half = brentq(lambda x: x / np.sinh(x) - 0.5, 0.5, 5)
L_half = 2 * PI * D / x_half

# Several sheets per cell: lateral modes from explicit periodic images
M = 4


def sheet_matrix_excess(L):
    q = 2 * PI / L
    reach = int(np.ceil(40 / (q * M * D))) + 1
    image = np.arange(-reach, reach + 1) * M * D
    z = np.arange(M) * D
    gap = z[:, None, None] - z[None, :, None] + image
    return np.linalg.eigvalsh(2 / q * np.exp(-q * np.abs(gap)).sum(-1))


kz_list = 2 * PI * np.arange(M) / (M * D)
for L in (20.0, 40.0, 160.0):
    q = 2 * PI / L
    formula = np.sort(2 / q * stack_factor(q, kz_list))
    assert np.allclose(sheet_matrix_excess(L), formula, rtol=1e-9)

# Uniform sheet charges: Gauss's law on a ring of M sheets
shift = np.roll(np.eye(M), 1, axis=0)
gauss = 4 * D * np.linalg.pinv(2 * np.eye(M) - shift - shift.T)
gauss_modes = np.linalg.eigvalsh(gauss)
transfer_modes = np.sort(2 * D / (1 - np.cos(kz_list[1:] * D)))
assert np.allclose(gauss_modes[1:], transfer_modes, rtol=1e-9)
plateau = transfer_modes[-1]
q_tiny = 1e-5
assert abs(2 / q_tiny * stack_factor(q_tiny, kz_list[1]) / plateau - 1) < 1e-6
L_take = brentq(lambda L: lateral_excess(L) - plateau, 5, 500)
assert sheet_matrix_excess(0.98 * L_take)[-1] < gauss_modes[-1]
assert sheet_matrix_excess(1.02 * L_take)[-1] > gauss_modes[-1]

print(f"Fermi wavenumber kF = {KF:.1f} bohr^-1")
print(f"sheet spacing d = {D:.1f} bohr")
print(f"mean sheet density, diagonalized = {mean_density:.5f} bohr^-2")
print(f"sheet response N, formula = {1/PI:.5f} hartree^-1 bohr^-2")
for L, value in responses.items():
    print(f"sheet response, L = {L:.1f} bohr: {value:.5f} hartree^-1 bohr^-2")
print(f"smallest L with q <= 2 kF = {PI/KF:.3f} bohr")
print(f"asymptotes meet at L = {PI*D:.3f} bohr = "
      f"{PI*D*BOHR_ANGSTROM:.3f} angstrom")
print(f"exponent 3/2: x = {x_half:.4f} (no unit), L = {L_half:.3f} bohr")
print("Columns: L in bohr; the rest have no unit")
print("L | x=qd | eps-1 formula | eps-1 one step | exponent p | steps for 1e-6, formula")
for L, x, predicted, measured, exponent, iterations in rows:
    print(f"{L:5.0f} | {x:7.4f} | {predicted:9.3f} | {measured:9.3f} | "
          f"{exponent:.4f} | {iterations:8.1f}")
print(f"one-step eps-1 ratio, L 5 to 10 bohr = {small_ratio:.3f} (no unit)")
print(f"one-step eps-1 ratio, L 160 to 320 bohr = {large_ratio:.3f} (no unit)")
print(f"fixed mixing alpha = {ALPHA:.3f} (no unit), steps = {STEPS}")
for L in (160.0, 320.0):
    eps = 1 + lateral_excess(L)
    print(f"L = {L:.0f} bohr: alpha limit 2/eps = {2/eps:.6f} (no unit)")
    print(f"  multiplier 1-alpha*eps = {1-ALPHA*eps:.4f} (no unit)")
    print(f"  SCF error size after/before = {gain[L]:.3e} (no unit)")
print(f"sheets in larger cell M = {M}")
print(f"largest interlayer eps-1 at q=0 = {plateau:.3f} (no unit)")
print(f"lateral mode takes over at L = {L_take:.3f} bohr")
print("done: every assertion held")
```

Output:

```
Fermi wavenumber kF = 1.0 bohr^-1
sheet spacing d = 10.0 bohr
mean sheet density, diagonalized = 0.15916 bohr^-2
sheet response N, formula = 0.31831 hartree^-1 bohr^-2
sheet response, L = 2.5 bohr: 0.12554 hartree^-1 bohr^-2
sheet response, L = 5.0 bohr: 0.31832 hartree^-1 bohr^-2
sheet response, L = 40.0 bohr: 0.31830 hartree^-1 bohr^-2
smallest L with q <= 2 kF = 3.142 bohr
asymptotes meet at L = 31.416 bohr = 16.625 angstrom
exponent 3/2: x = 2.1773 (no unit), L = 28.857 bohr
Columns: L in bohr; the rest have no unit
L | x=qd | eps-1 formula | eps-1 one step | exponent p | steps for 1e-6, formula
    5 | 12.5664 |     1.592 |     1.592 | 1.0001 |     17.0
   10 |  6.2832 |     3.195 |     3.195 | 1.0235 |     28.4
   20 |  3.1416 |     6.941 |     6.941 | 1.2720 |     54.6
   40 |  1.5708 |    19.415 |    19.415 | 1.6826 |    140.9
   80 |  0.7854 |    68.145 |    68.143 | 1.9041 |    477.6
  160 |  0.3927 |   262.707 |   262.700 | 1.9748 |   1821.6
  320 |  0.1963 |  1040.860 |  1040.833 | 1.9936 |   7196.9
one-step eps-1 ratio, L 5 to 10 bohr = 2.007 (no unit)
one-step eps-1 ratio, L 160 to 320 bohr = 3.962 (no unit)
fixed mixing alpha = 0.002 (no unit), steps = 20
L = 160 bohr: alpha limit 2/eps = 0.007584 (no unit)
  multiplier 1-alpha*eps = 0.4726 (no unit)
  SCF error size after/before = 3.089e-07 (no unit)
L = 320 bohr: alpha limit 2/eps = 0.001920 (no unit)
  multiplier 1-alpha*eps = -1.0837 (no unit)
  SCF error size after/before = 4.988e+00 (no unit)
sheets in larger cell M = 4
largest interlayer eps-1 at q=0 = 20.000 (no unit)
lateral mode takes over at L = 40.710 bohr
done: every assertion held
```
